# Inhibitor loss and five-cycle replenishment in area-selective deposition: test program

```python
"""
Result under test: an inhibitor layer that loses a fraction p = 0.002 of what
remains in each cycle, and is completely restored every n = 5 cycles, has a
peak uncovered fraction 1 - (1-p)**n, just below 0.01.

Symbols: p loss per cycle, q = 1-p, n cycles per block, U allowed uncovered
fraction, r fraction of gaps refilled at replenishment, s probability that an
empty site nucleates film when it meets the precursor.
Within a cycle the precursor comes first; the co-reactant then strips inhibitor.
"""
from fractions import Fraction
import math
import numpy as np
from scipy.constants import k as boltzmann, e as charge, zero_Celsius
from scipy.stats import binom

rng = np.random.default_rng(20)
p, n, U = 0.002, 5, 0.01
q = 1 - p
total_cycles = 100
blocks = total_cycles // n


def uncovered(loss, cycles):
    return 1 - (1 - loss) ** cycles


def bookkeeping(loss, cycles, start=1):
    """Remove inhibitor cycle by cycle; return uncovered fraction after each."""
    covered, history = start, []
    for _ in range(cycles):
        covered = covered - loss * covered
        history.append(1 - covered)
    return history


def steady_peak(refill):
    return (1 - q**n) / (1 - (1 - refill) * q**n)


def iterated_peak(refill, repeats=60):
    start = 1.0
    for _ in range(repeats):
        peak = bookkeeping(p, n, start)[-1]
        start = 1 - (1 - refill) * peak
    return peak


def nucleated_peak(s, block):
    t = 1 - s
    empty = p * (q**n - t**n) / (q - t)
    permanent = 1 - q**n - empty
    return 1 - q**n * (1 - permanent) ** (block - 1)


def simulate_sites(refill, s, sites=400_000):
    """Follow individual sites; return uncovered fraction at each block end."""
    covered = np.ones(sites, dtype=bool)
    film = np.zeros(sites, dtype=bool)
    peaks = []
    for _ in range(blocks):
        for _ in range(n):
            if s > 0:
                film |= (~covered) & (rng.random(sites) < s)
            covered &= rng.random(sites) >= p
        peaks.append(1 - covered.mean())
        covered |= (~covered) & (~film) & (rng.random(sites) < refill)
    return np.array(peaks), sites


# Exact rational bookkeeping: the main claim and its bounds
p_exact = Fraction(2, 1000)
exact = bookkeeping(p_exact, n, Fraction(1))
assert exact[-1] < Fraction(1, 100)
assert all(exact[i] < exact[i + 1] for i in range(n - 1))
for i in range(n):
    assert abs(float(exact[i]) - uncovered(p, i + 1)) < 1e-14
for loss in (Fraction(1, 500), Fraction(1, 20), Fraction(2, 5), Fraction(9, 10)):
    for cycles in range(2, 12):
        value = bookkeeping(loss, cycles, Fraction(1))[-1]
        lower = cycles * loss - Fraction(cycles * (cycles - 1), 2) * loss**2
        assert lower <= value < cycles * loss
lower_bound = n * p - n * (n - 1) / 2 * p**2
mean_uncovered = 1 - q * (1 - q**n) / (n * p)
assert abs(mean_uncovered - float(sum(exact) / n)) < 1e-12

# Longest permitted interval and largest permitted loss
interval_limit = math.log(1 - U) / math.log(1 - p)
long_history = bookkeeping(p_exact, 20, Fraction(1))
longest = sum(value < Fraction(1, 100) for value in long_history)
assert longest == math.floor(interval_limit) == n
p_max = 1 - (1 - U) ** (1 / n)
assert bookkeeping(p_max * (1 - 1e-6), n)[-1] < U
assert bookkeeping(p_max * (1 + 1e-6), n)[-1] > U

# Site simulation with complete refill; tolerance is five standard errors
peaks, sites = simulate_sites(1.0, 0.0)
peak = uncovered(p, n)
error = math.sqrt(peak * (1 - peak) / (sites * blocks))
assert abs(peaks.mean() - peak) < 5 * error
simulated_peak = peaks.mean()

# Incomplete refill
r_example = 0.9
r_min = 1 - (1 - (1 - q**n) / U) / q**n
assert abs(iterated_peak(r_example) - steady_peak(r_example)) < 1e-12
assert iterated_peak(r_min + 1e-4) < U < iterated_peak(r_min - 1e-4)
peaks, sites = simulate_sites(r_example, 0.0)
late = peaks[3:]
expected = steady_peak(r_example)
# The factor 1.2 allows for the weak correlation between successive blocks
error = 1.2 * math.sqrt(expected * (1 - expected) / (sites * len(late)))
assert abs(late.mean() - expected) < 5 * error

# Nucleation in gaps without removal of the film
s_example = 0.1
for s in (s_example, 1.0):
    peaks, sites = simulate_sites(1.0, s)
    expected = nucleated_peak(s, blocks)
    error = math.sqrt(expected * (1 - expected) / sites)
    assert abs(peaks[-1] - expected) < 5 * error

# Loss probability doubled beside a gap, on a triangular lattice.
# The same random numbers drive both layers, so their difference is precise.
side, enhancement, neighbours = 2000, 2.0, 6
plain = np.zeros((side, side), dtype=bool)
cooperative = plain.copy()
shifts = ((1, 0), (-1, 0), (0, 1), (0, -1), (1, -1), (-1, 1))
for _ in range(n):
    draw = rng.random((side, side))
    beside_gap = np.zeros_like(plain)
    for shift in shifts:
        beside_gap |= np.roll(cooperative, shift, axis=(0, 1))
    plain |= draw < p
    cooperative |= draw < p * np.where(beside_gap, enhancement, 1.0)
extra_simulated = cooperative.mean() - plain.mean()
extra_formula = neighbours * (enhancement - 1) * p**2 * n * (n - 1) / 2
# About a thousand extra events: five standard errors plus higher orders
assert abs(extra_simulated / extra_formula - 1) < 0.22

# Scatter on a small pad: chain the one-cycle loss distributions
density, pad_side = 4.5, 20.0
molecules = round(density * pad_side**2)
states = np.arange(121)
transition = np.array([binom.pmf(states - m, molecules - m, p) for m in states])
distribution = np.zeros(len(states))
distribution[0] = 1.0
for _ in range(n):
    distribution = distribution @ transition
assert abs(distribution.sum() - 1) < 1e-10
pad_mean = float(distribution @ states)
pad_sd = math.sqrt(float(distribution @ (states - pad_mean) ** 2))
assert abs(pad_mean - molecules * peak) < 1e-7
assert abs(pad_sd - math.sqrt(molecules * peak * (1 - peak))) < 1e-7
threshold_count = math.ceil(molecules * U - 1e-9)
pad_failure = float(distribution[threshold_count:].sum())

# Temperature drift for thermally activated loss
barrier, celsius, drift = 1.2, 150.0, 5.0
temperature = celsius + zero_Celsius
k_ev = boltzmann / charge


def loss_at(temp):
    return p * math.exp(-barrier / k_ev * (1 / temp - 1 / temperature))


sensitivity = barrier / (k_ev * temperature**2)
allowed_drift = math.log(p_max / p) / sensitivity
assert abs(loss_at(temperature + allowed_drift) / p_max - 1) < 1e-5
drift_peak = bookkeeping(loss_at(temperature + drift), n)[-1]

growth = 0.1
print(f"Loss per cycle: {100*p:.3f} % of remaining layer")
print(f"Replenishment interval: {n} cycles")
print(f"Allowed uncovered fraction: {100*U:.3f} %")
for i, value in enumerate(exact, 1):
    print(f"Uncovered after cycle {i}: {100*float(value):.4f} %")
print(f"Lower bound on peak: {100*lower_bound:.6f} %")
print(f"Peak uncovered, more digits: {100*peak:.6f} %")
print(f"Upper bound n*p (also constant-amount loss): {100*n*p:.6f} %")
print(f"Margin below limit: {100*(U-peak):.6f} percentage points")
print(f"Mean uncovered over cycle ends: {100*mean_uncovered:.4f} %")
print(f"Peak from site simulation: {100*simulated_peak:.3f} %")
print(f"Interval limit before rounding down: {interval_limit:.4f} cycles")
print(f"Peak with six-cycle interval: {100*uncovered(p, 6):.4f} %")
print(f"Largest permitted loss per cycle: {100*p_max:.5f} %")
print(f"Growth per cycle (rough): {growth:.2f} nm")
print(f"Total cycles: {total_cycles}; blocks: {blocks}")
print(f"Film thickness: {growth*total_cycles:.1f} nm")
print(f"Uncovered without replenishment: {100*uncovered(p, total_cycles):.2f} %")
print(f"Example refill of gaps: {100*r_example:.1f} %")
print(f"Steady peak at that refill: {100*steady_peak(r_example):.4f} %")
print(f"Smallest permitted refill: {100*r_min:.3f} %")
print(f"Example nucleation probability s: {s_example:.2f}")
print(f"Final peak at that s, no removal: {100*nucleated_peak(s_example, blocks):.2f} %")
print(f"Final peak at s = 1, no removal: {100*nucleated_peak(1.0, blocks):.2f} %")
print(f"Loss enhancement beside a gap: {enhancement:.1f} times")
print(f"Extra uncovered, leading formula: {100*extra_formula:.4f} points")
print(f"Extra uncovered, lattice simulation: {100*extra_simulated:.4f} points")
print(f"Peak including leading extra loss: {100*(peak+extra_formula):.4f} %")
print(f"Inhibitor density (rough): {density:.1f} per nm2")
print(f"Pad side: {pad_side:.1f} nm; molecules: {molecules}")
print(f"Mean uncovered area on pad: {peak*pad_side**2:.3f} nm2")
print(f"Molecules missing at peak, mean: {pad_mean:.2f}")
print(f"Molecules missing at peak, std. deviation: {pad_sd:.2f}")
print(f"Missing molecules that reach the limit: {threshold_count}")
print(f"Chance pad is at or above limit: {100*pad_failure:.1f} %")
print(f"Process temperature: {celsius:.1f} C = {temperature:.2f} K")
print(f"Assumed loss barrier: {barrier:.2f} eV")
print(f"Relative rise of loss per kelvin: {100*sensitivity:.2f} %")
print(f"Permitted temperature rise: {allowed_drift:.3f} K")
print(f"Peak after a {drift:.1f} K rise: {100*drift_peak:.3f} %")
print("ALL CHECKS PASSED")
```

It prints:

```
Loss per cycle: 0.200 % of remaining layer
Replenishment interval: 5 cycles
Allowed uncovered fraction: 1.000 %
Uncovered after cycle 1: 0.2000 %
Uncovered after cycle 2: 0.3996 %
Uncovered after cycle 3: 0.5988 %
Uncovered after cycle 4: 0.7976 %
Uncovered after cycle 5: 0.9960 %
Lower bound on peak: 0.996000 %
Peak uncovered, more digits: 0.996008 %
Upper bound n*p (also constant-amount loss): 1.000000 %
Margin below limit: 0.003992 percentage points
Mean uncovered over cycle ends: 0.5984 %
Peak from site simulation: 0.997 %
Interval limit before rounding down: 5.0201 cycles
Peak with six-cycle interval: 1.1940 %
Largest permitted loss per cycle: 0.20080 %
Growth per cycle (rough): 0.10 nm
Total cycles: 100; blocks: 20
Film thickness: 10.0 nm
Uncovered without replenishment: 18.14 %
Example refill of gaps: 90.0 %
Steady peak at that refill: 1.1055 %
Smallest permitted refill: 99.597 %
Example nucleation probability s: 0.10
Final peak at that s, no removal: 4.34 %
Final peak at s = 1, no removal: 14.97 %
Loss enhancement beside a gap: 2.0 times
Extra uncovered, leading formula: 0.0240 points
Extra uncovered, lattice simulation: 0.0229 points
Peak including leading extra loss: 1.0200 %
Inhibitor density (rough): 4.5 per nm2
Pad side: 20.0 nm; molecules: 1800
Mean uncovered area on pad: 3.984 nm2
Molecules missing at peak, mean: 17.93
Molecules missing at peak, std. deviation: 4.21
Missing molecules that reach the limit: 18
Chance pad is at or above limit: 52.5 %
Process temperature: 150.0 C = 423.15 K
Assumed loss barrier: 1.20 eV
Relative rise of loss per kelvin: 7.78 %
Permitted temperature rise: 0.052 K
Peak after a 5.0 K rise: 1.460 %
ALL CHECKS PASSED
```
